**Gas and wall collisions of argon in a submicrometre trench**

In equilibrium, a gas molecule visiting a straight trench of depth $h$ and width $w$ makes on average $4h/\lambda$ gas collisions and $1+2h/w$ wall collisions, where $\lambda=1/(\sqrt2\,n\pi d^2)$ is the mean free path at number density $n$ and molecular diameter $d$. The program asserts that the formula for $\lambda$, for equal and unequal masses, agrees within 3% with encounters counted among free-flying molecules. It asserts the mean path $4h$ and the wall count against random trajectories, within 3% for two trenches 1 µm deep and within 10% for one 10 µm deep. With gas scattering switched on and $\lambda=h$, the trajectories give 4.02 collisions per visit, where the formula gives 4. For argon at 10 mTorr and 300 K the output shows $\lambda=5.4$ mm and $7.4\times10^{-4}$ gas collisions per visit to a trench 1 µm deep. Molecules that touch the floor of a trench 10 µm deep and 0.25 µm wide make about 0.05. The program also sizes etch products, hotter gas and ion collisions from rough inputs; about 28% of ions collide in a 2 mm sheath, against 0.016% in the 1 µm trench.

## Numerical verification

```python
"""
Result under test: in a trench of width w and depth h, a thermal gas molecule
makes on average 4*h/mfp gas collisions per visit and 1 + 2*h/w wall hits,
where mfp = 1/(sqrt(2)*n*pi*d**2) is the mean free path of hard spheres of
diameter d at number density n. For argon at 10 mTorr and 300 K this makes
gas collisions in a submicrometre trench negligible.
Walls re-emit diffusely (cosine law) at the gas temperature, without sticking.
Trajectory lengths are in micrometres; most other dimensional quantities are
in SI units, unless a name, comment or printed label gives another unit.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12345)


def mean_free_path(density, diameter, mass_ratio=1.0):
    """Tracer in a gas; mass_ratio = tracer mass / gas molecule mass."""
    return 1 / (density * np.pi * diameter**2 * np.sqrt(1 + mass_ratio))


def counted_free_path(mass_ratio):
    """Count encounters of free-flying molecules; diameter = density = 1."""
    duration, half_box = 0.25, 3.6
    batches, size = 8, 500_000
    hits, speed_sum = 0, 0.0
    for _ in range(batches):
        tracer = rng.normal(size=(size, 3)) / np.sqrt(mass_ratio)
        relative = rng.normal(size=(size, 3)) - tracer
        place = rng.uniform(-half_box, half_box, size=(size, 3))
        speed_sum += np.linalg.norm(tracer, axis=1).sum()
        along = np.sum(place * relative, axis=1)
        speed2 = np.sum(relative**2, axis=1)
        gap = np.sum(place**2, axis=1) - 1
        disc = along**2 - speed2 * gap
        entry = (-along - np.sqrt(np.maximum(disc, 0))) / speed2
        hits += np.sum((gap > 0) & (along < 0) & (disc > 0)
                       & (entry < duration))
    total = batches * size
    encounters = hits / total * (2 * half_box)**3
    return speed_sum / total * duration / encounters


def cosine_direction(size):
    """Normal component and one tangential component of a unit vector."""
    u = 1 - rng.random(size)
    angle = 2 * np.pi * rng.random(size)
    return np.sqrt(u), np.sqrt(1 - u) * np.cos(angle)


def fly(width, depth, count, from_floor=False, free_path=np.inf):
    """Follow molecules until they leave through the mouth at z = 0.
    Returns path length, wall hits, gas collisions and floor contact."""
    path = np.zeros(count)
    walls = np.zeros(count)
    gas = np.zeros(count)
    floor = np.zeros(count, dtype=bool)
    alive = np.arange(count)
    x = width * rng.random(count)
    z = np.full(count, depth if from_floor else 0.0)
    normal, ux = cosine_direction(count)
    uz = -normal if from_floor else normal
    while alive.size:
        to_side = np.where(ux > 0, width - x, -x) / ux
        to_end = np.where(uz > 0, depth - z, -z) / uz
        to_wall = np.minimum(to_side, to_end)
        to_gas = rng.exponential(size=alive.size) * free_path
        step = np.minimum(to_wall, to_gas)
        hit_gas = to_gas < to_wall
        hit_side = ~hit_gas & (to_side < to_end)
        hit_end = ~hit_gas & ~hit_side
        hit_floor = hit_end & (uz > 0)
        leaves = hit_end & (uz < 0)
        path[alive] += step
        gas[alive] += hit_gas
        walls[alive] += hit_side | hit_floor
        floor[alive] |= hit_floor
        x = x + ux * step
        z = z + uz * step
        x = np.where(hit_side, np.where(ux > 0, width, 0.0), x)
        z = np.where(hit_floor, depth, z)
        normal, tangent = cosine_direction(alive.size)
        new_ux = np.where(hit_side, np.where(ux > 0, -normal, normal), tangent)
        new_uz = np.where(hit_side, tangent, -normal)
        if np.isfinite(free_path):
            cosine = rng.uniform(-1, 1, alive.size)
            angle = 2 * np.pi * rng.random(alive.size)
            iso_x = np.sqrt(1 - cosine**2) * np.cos(angle)
            new_ux = np.where(hit_gas, iso_x, new_ux)
            new_uz = np.where(hit_gas, cosine, new_uz)
        keep = ~leaves
        alive, x, z = alive[keep], x[keep], z[keep]
        ux, uz = new_ux[keep], new_uz[keep]
    return path, walls, gas, floor


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


# Inputs of the example; molecular sizes and process values are rough.
pressure_mtorr, temperature = 10.0, 300.0
diameter = 0.36e-9
width, depth = 0.25, 1.0
argon_mass, product_mass = 40.0, 170.0        # atomic mass units
product_diameter = 0.60e-9
etch_rate_nm_min = 300.0
silicon_density = 5.0e28
ion_cross_section = 5.0e-19
sheath_mm = 2.0
hot_temperature = 500.0
deep_depth = 10.0

# Mean free path from the formula, and from counted encounters.
pressure = pressure_mtorr * 1e-3 * const.torr
density = pressure / (const.k * temperature)
mfp = mean_free_path(density, diameter)
mfp_um = mfp * 1e6
mass_ratio = product_mass / argon_mass
counted_equal = counted_free_path(1.0)
counted_heavy = counted_free_path(mass_ratio)
formula_equal = mean_free_path(1.0, 1.0)
formula_heavy = mean_free_path(1.0, 1.0, mass_ratio)
# Tolerances below are several standard errors of the random samples.
assert close(counted_equal, formula_equal, 0.03)
assert close(counted_heavy, formula_heavy, 0.03)

# Entrants are flux-weighted in speed; slow ones collide more per length.
entrant_speed = np.sqrt(2 * rng.gamma(2.0, size=1_000_000))
partner = rng.normal(size=(1_000_000, 3))
maxwell_mean = np.linalg.norm(partner, axis=1).mean()
partner[:, 2] -= entrant_speed
relative_speed = np.linalg.norm(partner, axis=1)
slow_factor = np.mean(relative_speed / entrant_speed)
assert close(slow_factor, np.sqrt(2), 0.01)
assert close(np.mean(1 / entrant_speed), 1 / maxwell_mean, 0.01)

# Visits to the example trench, a wider one and a much deeper one.
path, walls, _, floor = fly(width, depth, 300_000)
wide_path, wide_walls, _, _ = fly(4 * width, depth, 200_000)
deep_path, deep_walls, _, deep_floor = fly(width, deep_depth, 60_000)
wall_formula = 1 + 2 * depth / width
assert close(path.mean(), 4 * depth, 0.03)
assert close(wide_path.mean(), 4 * depth, 0.03)
assert close(walls.mean(), wall_formula, 0.03)
assert close(wide_walls.mean(), 1 + 2 * depth / (4 * width), 0.03)
assert close(deep_path.mean(), 4 * deep_depth, 0.10)
assert close(deep_walls.mean(), 1 + 2 * deep_depth / width, 0.10)

# Dense-gas check: free path equal to the depth, so collisions are common.
dense_path, dense_walls, dense_gas, _ = fly(width, depth, 200_000,
                                            free_path=depth)
assert close(dense_gas.mean(), 4 * depth / depth, 0.03)
assert close(dense_walls.mean(), wall_formula, 0.03)

# Verdict for the example, including the spread in molecular diameter.
collisions = 4 * depth / mfp_um
probability = np.mean(-np.expm1(-path / mfp_um))
gas_to_wall = collisions / wall_formula
mfp_small = mean_free_path(density, 0.34e-9)
mfp_large = mean_free_path(density, 0.42e-9)
assert 1e-3 < mfp_large < mfp < mfp_small < 1e-2
assert close(probability, collisions, 0.04)
assert 4 * depth / (mfp_large * 1e6) < 0.01
assert gas_to_wall < 2 * width / mfp_um
depth_limit = 0.01 * mfp_um / 4
pressure_limit = pressure_mtorr * 1e-3 * 0.1 / collisions

# Etch product leaving the floor: its density and its own collisions.
exit_path = fly(width, depth, 200_000, from_floor=True)[0].mean()
product_speed = np.sqrt(8 * const.k * temperature
                        / (np.pi * product_mass * const.atomic_mass))
product_flux = silicon_density * etch_rate_nm_min * 1e-9 / 60
product_density = product_flux * exit_path / (product_speed * depth)
pair_diameter = (diameter + product_diameter) / 2
product_mfp = mean_free_path(density, pair_diameter, mass_ratio)
argon_in_product = mean_free_path(product_density, pair_diameter,
                                  1 / mass_ratio)
added_fraction = mfp / argon_in_product
product_collisions = exit_path / (product_mfp * 1e6)
assert collisions * (1 + added_fraction) < 0.01

# Hotter gas, and ions in the trench and in the sheath above it.
hot_density = pressure / (const.k * hot_temperature)
hot_mfp = mean_free_path(hot_density, diameter)
ion_mfp = 1 / (density * ion_cross_section)
ion_trench = -np.expm1(-depth * 1e-6 / ion_mfp)
ion_sheath = -np.expm1(-sheath_mm * 1e-3 / ion_mfp)
assert ion_sheath > 100 * ion_trench


def show(label, value, unit, form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (molecular and process values are rough)")
show("pressure", pressure_mtorr, "mTorr")
show("pressure in SI", pressure, "Pa", ".4g")
show("gas temperature", temperature, "K")
show("argon hard-sphere diameter", diameter * 1e9, "nm")
show("trench width", width, "um")
show("trench depth", depth, "um")
print("MEAN FREE PATH")
show("argon number density", density * 1e-6, "cm^-3")
show("cross-section pi d^2", np.pi * diameter**2 * 1e4, "cm^2")
show("mean free path", mfp * 1e3, "mm")
show("same, diameter 0.34 nm", mfp_small * 1e3, "mm")
show("same, diameter 0.42 nm", mfp_large * 1e3, "mm")
show("counted/formula path, equal masses", counted_equal / formula_equal, "")
show("counted/formula path, heavy tracer", counted_heavy / formula_heavy, "")
show("speed factor for entrants (sampled)", slow_factor, "", ".4g")
print("VISITS TO THE TRENCH")
show("mean path, formula 4h", 4 * depth, "um")
show("mean path, trajectories", path.mean(), "um")
show("mean path, trench 4 times wider", wide_path.mean(), "um")
show("wall hits per visit, formula", wall_formula, "")
show("wall hits per visit, trajectories", walls.mean(), "")
show("gas collisions per visit, 4h/mfp", collisions, "")
show("probability of any gas collision", probability, "")
show("gas collisions per wall hit", gas_to_wall, "")
show("upper bound 2w/mfp on that ratio", 2 * width / mfp_um, "")
show("dense-gas test, collisions (formula 4)", dense_gas.mean(), "")
show("depth for 0.01 collisions per visit", depth_limit, "um")
show("pressure for 0.1 collisions per visit", pressure_limit, "Torr")
print("MOLECULES THAT TOUCH THE FLOOR")
show("fraction, example trench", floor.mean(), "", ".2g")
show("their mean path", path[floor].mean(), "um", ".2g")
show("their gas collisions", path[floor].mean() / mfp_um, "", ".2g")
show("deep trench depth", deep_depth, "um")
show("deep trench, fraction", deep_floor.mean(), "", ".2g")
show("deep trench, mean path", deep_path[deep_floor].mean(), "um", ".2g")
show("deep trench, gas collisions",
     deep_path[deep_floor].mean() / mfp_um, "", ".2g")
show("deep trench, wall hits", deep_walls[deep_floor].mean(), "", ".2g")
print("NEGLECTED EFFECTS (rough inputs)")
show("etch rate", etch_rate_nm_min, "nm/min")
show("silicon atom density", silicon_density * 1e-6, "cm^-3")
show("product mass; argon mass is 40 u", product_mass, "u")
show("product diameter", product_diameter * 1e9, "nm")
show("product flux from floor", product_flux * 1e-4, "cm^-2 s^-1")
show("product mean speed", product_speed, "m/s")
show("product mean path to mouth", exit_path, "um", ".2g")
show("product mean density", product_density * 1e-6, "cm^-3", ".2g")
show("added share of argon collisions", 100 * added_fraction, "%", ".2g")
show("product free path in argon", product_mfp * 1e3, "mm")
show("product collisions on way out", product_collisions, "", ".2g")
show("argon free path at 500 K", hot_mfp * 1e3, "mm")
show("ion cross-section", ion_cross_section * 1e4, "cm^2")
show("ion free path", ion_mfp * 1e3, "mm")
show("ions colliding in trench", 100 * ion_trench, "%", ".2g")
show("ions colliding in 2 mm sheath", 100 * ion_sheath, "%", ".2g")
print("all good")
```

Printed output:

```
INPUTS (molecular and process values are rough)
pressure: 10 mTorr
pressure in SI: 1.333 Pa
gas temperature: 300 K
argon hard-sphere diameter: 0.36 nm
trench width: 0.25 um
trench depth: 1 um
MEAN FREE PATH
argon number density: 3.22e+14 cm^-3
cross-section pi d^2: 4.07e-15 cm^2
mean free path: 5.4 mm
same, diameter 0.34 nm: 6.05 mm
same, diameter 0.42 nm: 3.96 mm
counted/formula path, equal masses: 1.02
counted/formula path, heavy tracer: 0.994
speed factor for entrants (sampled): 1.415
VISITS TO THE TRENCH
mean path, formula 4h: 4 um
mean path, trajectories: 4 um
mean path, trench 4 times wider: 3.99 um
wall hits per visit, formula: 9
wall hits per visit, trajectories: 8.99
gas collisions per visit, 4h/mfp: 0.000741
probability of any gas collision: 0.00074
gas collisions per wall hit: 8.24e-05
upper bound 2w/mfp on that ratio: 9.27e-05
dense-gas test, collisions (formula 4): 4.02
depth for 0.01 collisions per visit: 13.5 um
pressure for 0.1 collisions per visit: 1.35 Torr
MOLECULES THAT TOUCH THE FLOOR
fraction, example trench: 0.4
their mean path: 7.5 um
their gas collisions: 0.0014
deep trench depth: 10 um
deep trench, fraction: 0.093
deep trench, mean path: 3e+02 um
deep trench, gas collisions: 0.055
deep trench, wall hits: 6e+02
NEGLECTED EFFECTS (rough inputs)
etch rate: 300 nm/min
silicon atom density: 5e+22 cm^-3
product mass; argon mass is 40 u: 170 u
product diameter: 0.6 nm
product flux from floor: 2.5e+16 cm^-2 s^-1
product mean speed: 193 m/s
product mean path to mouth: 5 um
product mean density: 6.5e+12 cm^-3
added share of argon collisions: 2.8 %
product free path in argon: 1.87 mm
product collisions on way out: 0.0027
argon free path at 500 K: 8.99 mm
ion cross-section: 5e-15 cm^2
ion free path: 6.21 mm
ions colliding in trench: 0.016 %
ions colliding in 2 mm sheath: 28 %
all good
```
